# Does an abrupt heterojunction put a kink in Burt's exact envelope?

## Question

For a quantum well with abrupt interfaces I match envelopes by requiring $F$ and $F'/m$ to be continuous. If the masses differ, $F'$ jumps. I took this kink to be a real property of the exact envelope: the material changes abruptly, so the slope does too. But Burt's envelope functions are said to be exact and to contain only plane waves from the first Brillouin zone. How can such a function have a kink? And if it has none, why does the matching rule work?

## Answer

Burt's envelope has no kink, however abrupt the junction. The kink enters when the exact envelope equation is replaced by a local one-band equation. I show this in one dimension for a spinless electron, with energies in eV, lengths in nm, $h=\hbar^2/2m_0$ and masses in units of $m_0$.

### What the exact envelope is

Both crystals share the lattice period $a$. Take a normalization length $L$ containing an odd number of cells, so that no allowed wave lies on the zone boundary. Choose one complete set of periodic functions for the whole structure,

$$U_n(x)=\sum_G u_{Gn}e^{iGx},\qquad \sum_G u^*_{Gn}u_{Gm}=\delta_{nm},$$

here the zone-centre Bloch functions of the well crystal A. Burt's expansion is

$$\psi(x)=\sum_n F_n(x)U_n(x),\qquad F_n(x)=\frac1{\sqrt L}\sum_{|k|<\pi/a}F_n(k)e^{ikx}.$$

Every wavevector of $\psi$ can be written in one way as $k+G$, with $k$ in the first zone. If $c(k+G)$ are the plane-wave coefficients of $\psi$, comparing coefficients gives $c(k+G)=\sum_n u_{Gn}F_n(k)$. The matrix $u$ is unitary, so

$$F_n(k)=\sum_G u^*_{Gn}\,c(k+G).$$

The envelopes therefore exist and are unique. The right side is also the Fourier coefficient of $U_n^*\psi$ at $k$: the envelope is $U_n^*\psi$ with everything outside the first zone filtered out.

The zone limit is essential. The function $e^{iGx}U_m$ is periodic, so it equals $\sum_n T_{nm}U_n$ with constants $T_{nm}$. Without the limit, an envelope $e^{iGx}$ on $U_m$ could be exchanged for constant envelopes $T_{nm}$ on the functions $U_n$, so the envelopes would not be unique. Using A functions on one side and B functions on the other is also a different definition, to which the following proof does not apply.

### Why it cannot have a kink

Let $\kappa=\pi/a$. For $|k|\le\kappa$, $k$ equals the Fourier series of a triangle wave of period $4\kappa$:

$$k=\frac{8\kappa}{\pi^2}\sum_{m=0}^\infty\frac{(-1)^m}{(2m+1)^2}\sin(kx_m),\qquad x_m=(m+\tfrac12)a.$$

Differentiating $F$ multiplies each coefficient by $ik$. Since $i\sin(kx_m)=(e^{ikx_m}-e^{-ikx_m})/2$, and $e^{ikx_m}$ shifts the argument by $x_m$,

$$F'(x)=\frac{4\kappa}{\pi^2}\sum_{m=0}^\infty\frac{(-1)^m}{(2m+1)^2}\,[F(x+x_m)-F(x-x_m)].$$

Each bracket is at most $2\max|F|$ in size, and $\sum_m(2m+1)^{-2}=\pi^2/8$. Hence $\max|F'|\le\kappa\max|F|$, which is Bernstein's inequality. Now $F'$ has the same zone limit, so the argument can be repeated: $\max|F''|\le\kappa^2\max|F|$, and likewise for all higher derivatives. It follows that

$$\left|F'(x+\tfrac d2)-F'(x-\tfrac d2)\right|\le d\left(\frac{\pi}{a}\right)^2\max|F|.$$

The slope change vanishes as $d\to0$. A kink would leave a finite change. The potential was not used, so its abruptness does not matter. In an infinite crystal the sum over $k$ becomes an integral over the same finite range, and the proof is unchanged.

The wavefunction does feel the abrupt step: $\psi''=(V-E)\psi/h$ jumps wherever $V$ jumps and $\psi\ne0$. For smooth $U_n$, any finite number of terms $F_nU_n$ is smooth. The jump in $\psi''$ is built by the infinite sum over $n$, not by one envelope.

### The exact equation keeps the filter

Write $V=V_A+\theta_B\Delta V$, where $\theta_B$ is 1 in the barrier crystal B and 0 in A, and $\Delta V=V_B-V_A$. Acting on one term of the expansion,

$$\left(-h\frac{d^2}{dx^2}+V_A\right)e^{ikx}U_m=e^{ikx}\left[(E_m+hk^2)U_m-2ihkU_m'\right].$$

Here $E_m$ is the zone-centre energy in A. With $-iU_m'=\sum_nP_{nm}U_n$, the Schrödinger equation becomes, for each $n$ and $k$,

$$(E_n+hk^2-E)F_n(k)+2hk\sum_mP_{nm}F_m(k)+S_n(k)=0,$$

$$S_n(k)=\frac1{\sqrt L}\int e^{-ikx}\,U_n^*\theta_B\Delta V\psi\,dx,\qquad |k|<\pi/a.$$

The sharp step sits inside $S_n$, but only the first-zone part of the whole product $U_n^*\theta_B\Delta V\psi$ acts on the envelopes. Higher Fourier components of the step still contribute, because the other factors can bring them back into the first zone. In real space, for an infinite crystal, this filter is a convolution with

$$\frac1{2\pi}\int_{-\pi/a}^{\pi/a}e^{ikx}dk=\frac{\sin(\pi x/a)}{\pi x},$$

whose central peak is about one lattice period wide and whose oscillating tails fall off only as $1/x$. The exact equation is therefore nonlocal, mainly on the scale of a lattice period but with weaker contributions from further away.

### Where the kink comes in

Suppose the envelopes vary little over a cell. Then $U_n^*\Delta V U_m$ may be replaced by its cell average and the filter ignored. Neglecting the off-diagonal averages, $S_n$ merely changes the band edges into sharp steps $E_n(x)$. In real space $k\to-i\,d/dx$.

For a remote band $r$, drop $hk^2$ and the couplings to other remote bands:

$$(E_r-E)F_r-2ihP_{rc}F_c'=0\quad\Rightarrow\quad F_r=-\frac{2ihP_{rc}}{E-E_r(x)}F_c'.$$

The conduction-band equation, with $P_{cc}=0$ by inversion symmetry, is

$$-hF_c''-2ih\sum_rP_{cr}F_r'+E_cF_c=EF_c.$$

Inserting $F_r$ and using $(-2ih)^2=-4h^2$ gives

$$-h\frac{d}{dx}\left[\frac1{m(x,E)}\frac{dF_c}{dx}\right]+E_c(x)F_c=EF_c,$$

$$\frac1{m(x,E)}=1+4h\sum_r\frac{|P_{cr}|^2}{E-E_r(x)}.$$

In the numbers below, each crystal's own edges and momentum elements are used in $m$. Evaluating $m$ at each conduction-band edge gives the BenDaniel–Duke equation.

Take a junction at $x_0$ with A on the left and B on the right, and integrate from $x_0-\varepsilon$ to $x_0+\varepsilon$. The terms without derivatives are bounded and contribute nothing as $\varepsilon\to0$, so $F_c'/m$ is continuous. $F_c$ is continuous too, since a jump would put a delta function into $F_c'$. Therefore

$$\frac{F_c'(x_0^+)}{F_c'(x_0^-)}=\frac{m_B}{m_A}.$$

This is the kink. It vanishes if the masses are equal, or if the slope is zero at the junction.

A second case shows what the elimination did. Keep the sharp band-edge steps and the same constants $P_{nm}$ on both sides, but retain $-hF_n''$ in every band of a finite local multiband system. Each $F_n''$ is then a bounded combination of $F_m$ and $F_m'$, so all slopes are continuous and only second derivatives jump. With common $P_{nm}$, the one-band kink thus needs both sharp local coefficients and the neglect of $hk^2$ in the remote bands. This is a formal property of the local equations. Keeping $hk^2$ in a few-band system can also admit extra waves far outside the first zone, where the slowly varying approximation fails, so continuous slopes alone do not make that system a better description of the junction.

### A well where both descriptions can be compared

Take $a=0.587$ nm, an 11-cell well of width 6.457 nm, and a 51-cell repeat length. With $G_0=2\pi/a$, the crystal potentials are

$$V_A=1.0\cos G_0x+0.65\cos2G_0x,$$

$$V_B=-0.05+1.0\cos G_0x+1.25\cos2G_0x.$$

The origin is the well centre and the right junction is at $x_0=5.5a$. There $\cos2G_0x_0=1$, so the potential jumps by $-0.05+(1.25-0.65)=0.55$ eV. The conduction-band step is 0.231 eV. The lowest conduction level lies 67.13 meV above the well's band edge.

I obtained $\psi$ in plane waves and again by direct integration in real space. Filtering the second solution reproduced the conduction envelope within $1.3\times10^{-6}$ of its largest Fourier coefficient. These envelopes satisfied the exact conduction and valence equations with a residual of about $10^{-10}$ eV, relative to the same coefficient.

The slopes near the right junction, in nm$^{-3/2}$, are:

| $(x-x_0)/a$ | exact | local, $m(x,E)$ |
|---:|---:|---:|
| −2 | −0.0660 | −0.0648 |
| −1 | −0.0752 | −0.0802 |
| −0.25 | −0.0998 | −0.0903 |
| 0.25 | −0.1136 | −0.1215 |
| 1 | −0.1013 | −0.0966 |
| 2 | −0.0699 | −0.0711 |

The local solution is normalized to the exact conduction weight, 0.964. At the junction its slope jumps from −0.0934 to −0.1312, a change of −0.0378. The exact slope there has the single value −0.1084. Across $a$, $a/10$ and $a/100$ the exact slope changes by −0.0239, −0.00288 and −0.000289. The last value divided by $a/100=0.00587$ nm gives −0.049 nm$^{-5/2}$, which is the exact $F_c''(x_0)$.

The exact slopes swing to either side of the local ones within a cell or so. That is how a filtered step would behave, but I have not separated this effect from other interface corrections.

### The kink lives outside the first zone

A slope jump $J$ puts $J\delta(x-x_0)$ into $F''$. Two integrations by parts show that it contributes $-Je^{-ikx_0}/(k^2\sqrt L)$ to $F(k)$. This tail continues into every higher zone, where the slowly varying approximation has no justification.

Solve the BenDaniel–Duke equation itself in plane waves, with no matching condition imposed. With waves from 1, 3 and 9 zone widths, the curvature at the junction is −0.077, −0.284 and −0.911 nm$^{-5/2}$. It grows without settling, as a kink requires.

The rate can be estimated. Filtering a slope step $J$ at $|k|<z\pi/a$ gives it the finite gradient $J(z\pi/a)/\pi=Jz/a$. The band-edge solution has $J=-0.1485+0.0862=-0.0623$ nm$^{-3/2}$, so the estimate is −0.106 per zone width. The calculation from 3 to 9 gives $(-0.911+0.284)/6=-0.105$.

With one zone width the local equation has no kink either, and its level is 67.08 meV, against 66.77 meV for the kinked solution. The exact envelope behaves differently when its microscopic basis grows: going from 13 to 17 reciprocal-lattice waves per $k$ changes $F_c''(x_0)$ only from −0.04915 to −0.04916 nm$^{-5/2}$. Lengthening the repeat from 51 to 151 cells moves it to −0.04908, so the value independent of the repeat length is −0.049 to the digits that can be trusted.

### Why the matching rule still works

Seen from a few cells away, the exact envelope does have two slopes. I fitted it by a cosine within $4a$ of the well centre, and by a hyperbolic cosine from $1.5a$ to $6a$ beyond the junction. The wavenumbers came from the local equation at the exact energy. Extrapolated to $x_0$, the fits give

$$\frac{-0.1316}{-0.0923}=1.43,\qquad \frac{m_B(E)}{m_A(E)}=\frac{0.0637}{0.0454}=1.40.$$

So the rule approximately connects the smooth pieces on either side; it does not describe the slope inside the junction cell. The agreement depends on where the crystal is cut. Continuing the bulk Bloch waves of each side exactly to the junction gives a slope ratio of 1.44 for this cut, which lies at a point of inversion symmetry. Cutting the same crystals at $5.125a$ or $5.375a$ gives 1.55 or 1.34 while the mass ratio stays 1.40, and the extrapolated $F_c$ then jumps by about 2%. The local equation knows nothing of the cut position within a cell, so for an abrupt junction in this model the rule is good to roughly 10% in the slope ratio, not exactly.

The band-edge masses give a ratio of 1.72, clearly too large here. Yet their level, 66.77 meV, is closer to the exact one than the 67.84 meV found with energy-dependent masses. The local energy contains $h\int|F'|^2/m\,dx$, so a lighter mass raises the level and a heavier one lowers it. Compared with the masses at the level, the band-edge mass is too light in the well (0.0418 against 0.0454) and too heavy in the barrier (0.0720 against 0.0637). The two errors act in opposite directions. A good energy therefore does not certify the slopes.

### Relation to a real junction

The parameters imitate lattice-matched InGaAs/InP, with rough gaps of 0.75 and 1.3 eV and rough electron masses of 0.04 and 0.08. The model gives gaps of 0.748 and 1.336 eV and masses of 0.042 and 0.072. It is not a band-structure calculation for these materials: it is one-dimensional and lacks their spin-orbit-split valence bands. Its period is the cubic lattice constant $a$. In a zinc-blende crystal the first zone along [001] reaches $2\pi/a$ instead of $\pi/a$, so the filter there is half as wide. As an estimate, replace the valence term $1/(E-E_v)$ in $1/m$ by Kane's weighted form $[2/(E-E_v)+1/(E-E_v+\Delta)]/3$. With rough splittings $\Delta$ of 0.3 eV in the well and 0.1 eV in the barrier, the mass ratio at the level falls from 1.40 to 1.32.

Real interfaces are also not perfectly abrupt. Grading the junction linearly over one cell raises the model's level by 1.06 meV and reduces the size of $F_c''(x_0)$ from 0.049 to 0.037 nm$^{-5/2}$. At 300 K, $k_BT$ is 26 meV, against about 151 meV to the next level of an isolated well. That level lies close to the barrier edge, and the 51-cell repeat used here raises it by about 0.9 meV. Temperature changes the occupation of the levels and also shifts the band edges, which the model keeps fixed. The smoothness proof applies to each eigenstate separately. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
lattice period a = 0.587 nm; well 6.457 nm; period 29.937 nm
junction at x0 = 3.2285 nm; zone edge pi/a = 5.3519 1/nm
A: v0, v1, v2 = (0.0, 1.0, 0.65) eV
B: v0, v1, v2 = (-0.05, 1.0, 1.25) eV
gap A = 0.7481 eV; gap B = 1.3361 eV
conduction step = 0.2307 eV; valence step = -0.3573 eV
band-edge masses: A 0.04177, B 0.07195 m0
masses at the level: A 0.04535, B 0.06370 m0
exact level above A edge = 67.126 meV
next level above A edge = 218.894 meV
local level, band-edge masses = 66.770 meV
local level, energy-dependent masses = 67.842 meV
level shift, 13 to 17 waves per k = -0.3908 micro-eV
direct integration minus plane waves = -0.6637 micro-eV
envelope difference of the two roads = 1.3e-06 (relative)
psi rebuilt from 13 envelopes: error 2.1e-04 (relative)
exact envelope equation: residual 9.5e-11 eV (relative to F)
weights: conduction 0.96403, valence 0.03593
exact F_c: at 0 0.41246, at x0 0.25062 nm^-1/2
max |F_c'| = 0.11439 nm^-3/2; bound 2.20748
max |F_c''| = 0.06735 nm^-5/2; bound 11.81434
slopes in nm^-3/2: (x-x0)/a, exact, local with m(E)
   -2.00  -0.06604  -0.06484
   -1.00  -0.07518  -0.08024
   -0.50  -0.09002  -0.08712
   -0.25  -0.09980  -0.09034
    0.25  -0.11357  -0.12150
    0.50  -0.11390  -0.11254
    1.00  -0.10127  -0.09656
    2.00  -0.06985  -0.07108
exact slope at x0 = -0.10841 nm^-3/2
local m(E) slopes at x0: -0.09340 | -0.13117 nm^-3/2
local band-edge slopes at x0: -0.08620 | -0.14847 nm^-3/2
exact slope change across a, a/10, a/100 (nm^-3/2):
  -0.023878, -0.002880, -0.000289
extrapolated exact slopes: -0.09230 | -0.13160 nm^-3/2
their ratio = 1.4257; mB(E)/mA(E) = 1.4047
band-edge mB/mA = 1.7225
exact F_c'' at x0: 13 waves -0.04915, 17 waves -0.04916 nm^-5/2
local equation in plane waves: zones, level (meV), F'' at x0 (nm^-5/2)
  1  67.0760  -0.07722
  3  66.8743  -0.28367
  9  66.8047  -0.91121
local F weight outside first zone = 5.10e-06
one-cell grading: level shift 1.0586 meV
one-cell grading: F_c'' at x0 = -0.03684 nm^-5/2
coupling to images: level change 0.751 micro-eV
rough spin-orbit splittings: A 0.3, B 0.1 eV
mass ratio at the level with spin-orbit = 1.3165
kT at 300 K = 25.85 meV; depth below barrier = 163.53 meV
```
